# Gilbert damping and its dissipated power, derived in two ways: verification in Python

```python
"""
Result under test: the spin Lagrangian density
    L = (Ms/gamma) (1 - cos(theta)) dphi/dt - u
with the Rayleigh function R = (alpha Ms / 2 gamma) |dm/dt|^2 gives
    dm/dt = -gamma m x B + alpha m x dm/dt,   B = -(1/Ms) du/dm,
and the dissipated power density is P = 2R = (alpha Ms/gamma) |dm/dt|^2.
m: unit magnetization vector with polar angles theta, phi
Ms: saturation magnetization (A/m);  u: energy density (J/m^3)
gamma: magnitude of the electron gyromagnetic ratio (rad/(s T))
alpha: dimensionless damping constant;  B: effective field (T)
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad


def gilbert_velocity(m, field, gyro, damping):
    """Solve the implicit Gilbert equation for dm/dt as a linear system."""
    cross_matrix = np.array([[0, -m[2], m[1]],
                             [m[2], 0, -m[0]],
                             [-m[1], m[0], 0]])
    return np.linalg.solve(np.eye(3) - damping * cross_matrix,
                           -gyro * np.cross(m, field))


# ---- Lagrange equations with dissipation, for a general energy ----
theta, phi, v_theta, v_phi = sp.symbols("theta phi v_theta v_phi", real=True)
Ms_s, gamma_s, alpha_s = sp.symbols("Ms gamma alpha", positive=True)
x, y, z = sp.symbols("x y z", real=True)
u_cart = Ms_s * (-0.3*x + 0.2*y - 0.7*z - 0.45*z**2 + 0.6*x**2*y)
field_cart = [-sp.diff(u_cart, c) / Ms_s for c in (x, y, z)]
m_sph = sp.Matrix([sp.sin(theta)*sp.cos(phi),
                   sp.sin(theta)*sp.sin(phi), sp.cos(theta)])
mdot = m_sph.diff(theta) * v_theta + m_sph.diff(phi) * v_phi
rayleigh = alpha_s * Ms_s / (2 * gamma_s) * mdot.dot(mdot)


def lagrange_equations(u_angles):
    lagrangian = Ms_s / gamma_s * (1 - sp.cos(theta)) * v_phi - u_angles
    equations = []
    for q, v in ((theta, v_theta), (phi, v_phi)):
        momentum = sp.diff(lagrangian, v)
        assert not momentum.has(v_theta, v_phi)  # no accelerations appear
        rate = sp.diff(momentum, theta)*v_theta + sp.diff(momentum, phi)*v_phi
        equations.append(rate - sp.diff(lagrangian, q) + sp.diff(rayleigh, v))
    energy_function = v_phi * sp.diff(lagrangian, v_phi) - lagrangian
    assert sp.simplify(energy_function - u_angles) == 0
    return equations


u_sph = u_cart.subs({x: m_sph[0], y: m_sph[1], z: m_sph[2]}, simultaneous=True)
matrix, rhs = sp.linear_eq_to_matrix(lagrange_equations(u_sph), [v_theta, v_phi])
parameters = (theta, phi, Ms_s, gamma_s, alpha_s)
matrix_num = sp.lambdify(parameters, matrix, "numpy")
rhs_num = sp.lambdify(parameters, rhs, "numpy")
m_num = sp.lambdify((theta, phi), m_sph, "numpy")
mdot_num = sp.lambdify((theta, phi, v_theta, v_phi), mdot, "numpy")
field_num = sp.lambdify((x, y, z), field_cart, "numpy")

rng = np.random.default_rng(4)
largest_mismatch = 0.0
for _ in range(40):
    th, ph = rng.uniform(0.3, 2.8), rng.uniform(0, 2*np.pi)
    Ms_t, gam_t, alp_t = rng.uniform(0.4, 2.0, 3)
    args = (th, ph, Ms_t, gam_t, alp_t)
    speeds = np.linalg.solve(np.array(matrix_num(*args), float),
                             np.array(rhs_num(*args), float).ravel())
    from_lagrange = np.array(mdot_num(th, ph, *speeds), float).ravel()
    m_t = np.array(m_num(th, ph), float).ravel()
    B_t = np.array(field_num(*m_t), float)
    from_gilbert = gilbert_velocity(m_t, B_t, gam_t, alp_t)
    largest_mismatch = max(largest_mismatch,
                           np.abs(from_lagrange - from_gilbert).max())
    # solved form of the Gilbert equation and the power it implies
    torque = np.cross(m_t, B_t)
    solved = -gam_t * (torque + alp_t*np.cross(m_t, torque)) / (1 + alp_t**2)
    assert np.allclose(solved, from_gilbert, atol=1e-11)
    power_velocity = alp_t * Ms_t / gam_t * from_lagrange @ from_lagrange
    power_field = alp_t * gam_t * Ms_t * torque @ torque / (1 + alp_t**2)
    assert np.isclose(power_velocity, power_field, rtol=1e-9, atol=1e-12)
assert largest_mismatch < 1e-10

# Power identity for an arbitrary energy function of the angles
u_any = sp.Function("u")(theta, phi)
eq_theta, eq_phi = lagrange_equations(u_any)
u_rate = sp.diff(u_any, theta)*v_theta + sp.diff(u_any, phi)*v_phi
assert sp.simplify(sp.expand(v_theta*eq_theta + v_phi*eq_phi
                             - u_rate - 2*rayleigh)) == 0

# ---- Parameters of the worked example (rough CoFeB-like values) ----
gamma = const.physical_constants["electron gyromag. ratio"][0]
Ms, alpha, Bk = 1.0e6, 0.01, 0.5
diameter, thickness, temperature = 30e-9, 1.2e-9, 300.0
exchange_stiffness, heat_capacity = 15e-12, 3.5e6   # J/m, J/(m^3 K)
theta_start, theta_end = np.radians(45.0), np.radians(10.0)
K = Ms * Bk / 2
volume = np.pi * diameter**2 / 4 * thickness
ns = 1e-9
gamma_ns = gamma * ns

# ---- Energy balance in a rotating field: work in minus heat out ----
alpha_drive, B_static, B_rot, omega = 0.05, 0.2, 0.04, 70.0  # omega: rad/ns


def applied(t):
    return np.array([B_rot*np.cos(omega*t), B_rot*np.sin(omega*t), B_static])


def driven(t, state):
    m = state[:3]
    velocity = gilbert_velocity(m, applied(t) + [0, 0, Bk*m[2]],
                                gamma_ns, alpha_drive)
    applied_rate = B_rot*omega*np.array([-np.sin(omega*t), np.cos(omega*t), 0])
    heat = alpha_drive * Ms / gamma_ns * velocity @ velocity / K
    work = -Ms * m @ applied_rate / K
    return np.concatenate([velocity, [heat, work]])


def reduced_energy(t, m):
    return (-Ms * m @ applied(t) + K * (1 - m[2]**2)) / K


m_initial = np.array([np.sin(0.9), 0.0, np.cos(0.9)])
run = solve_ivp(driven, (0, 1.0), np.concatenate([m_initial, [0, 0]]),
                method="DOP853", rtol=1e-10, atol=1e-12)
final = run.y[:, -1]
energy_change = reduced_energy(1.0, final[:3]) - reduced_energy(0.0, m_initial)
heat_out, work_in = final[3], final[4]
assert heat_out > 0.05 and abs(work_in) > 1e-3
assert abs(energy_change - (work_in - heat_out)) < 1e-7

# ---- Free relaxation of the memory cell ----
tau = (1 + alpha**2) / (alpha * gamma * Bk) / ns
duration = tau * np.log(np.tan(theta_start) / np.tan(theta_end))
turns = np.log(np.tan(theta_start/2) / np.tan(theta_end/2)) / (2*np.pi*alpha)
times = np.linspace(0, duration, 4001)


def free(t, m):
    return gilbert_velocity(m, np.array([0, 0, Bk*m[2]]), gamma_ns, alpha)


relax = solve_ivp(free, (0, duration),
                  [np.sin(theta_start), 0, np.cos(theta_start)],
                  method="DOP853", t_eval=times, rtol=1e-10, atol=1e-12)
path = relax.y
angle = np.arctan2(np.hypot(path[0], path[1]), path[2])
azimuth = np.unwrap(np.arctan2(path[1], path[0]))
assert np.allclose(np.tan(angle), np.tan(theta_start)*np.exp(-times/tau),
                   rtol=1e-6)
assert abs((azimuth[-1] - azimuth[0])/(2*np.pi) - turns) < 1e-5

# Power from differenced positions against the measured loss of energy.
# The central difference errs by (phase step)^2/3, about 6e-4 here.
step = times[1] - times[0]
velocity_fd = (path[:, 2:] - path[:, :-2]) / (2*step*ns)
power_fd = alpha * Ms / gamma * np.sum(velocity_fd**2, axis=0)
u_path = K * np.sin(angle)**2
loss_fd = -(u_path[2:] - u_path[:-2]) / (2*step*ns)
assert np.allclose(power_fd, loss_fd, rtol=2e-3)

velocity_path = np.array([free(0, m) for m in path.T]).T / ns
power_path = alpha * Ms / gamma * np.sum(velocity_path**2, axis=0)
heat_total = np.trapezoid(power_path, times*ns) if hasattr(np, "trapezoid") \
    else np.trapz(power_path, times*ns)
released = K * (np.sin(theta_start)**2 - np.sin(theta_end)**2)
assert abs(heat_total/released - 1) < 1e-5

speed_start = np.linalg.norm(velocity_path[:, 0])
# At the start phi = 0, so the polar unit vector is (cos, 0, -sin).
polar_speed = abs(velocity_path[:, 0] @ np.array(
    [np.cos(theta_start), 0, -np.sin(theta_start)]))
polar_fraction = (polar_speed / speed_start)**2
assert np.isclose(polar_fraction, alpha**2/(1 + alpha**2), rtol=1e-6)
precession_GHz = velocity_path[1, 0]/np.sin(theta_start)/(2*np.pi)*1e-9

# ---- Size of neglected effects ----
barrier = K * volume
barrier_kT = barrier / (const.k * temperature)


def boltzmann(t):
    return np.exp(-barrier_kT*np.sin(t)**2) * np.sin(t)


norm = quad(boltzmann, 0, np.pi/2, epsabs=1e-13)[0]
mean_sin2 = quad(lambda t: np.sin(t)**2*boltzmann(t), 0, np.pi/2,
                 epsabs=1e-14)[0] / norm
assert abs(mean_sin2*barrier_kT - 1) < 0.03   # small-angle equipartition
thermal_angle = np.degrees(np.arcsin(np.sqrt(mean_sin2)))
exchange_field = 2*exchange_stiffness/Ms * (np.pi/diameter)**2
rim_deficit = const.mu_0 * Ms / 2
temperature_rise = released / heat_capacity

# ---- Printed numbers ----
print("INPUTS (rough CoFeB-like free layer)")
print(f"gyromagnetic ratio gamma = {gamma:.5e} rad/(s T)")
print(f"saturation magnetization Ms = {Ms/1e6:.2f} MA/m")
print(f"damping constant alpha = {alpha:.3f}")
print(f"net anisotropy field Bk = {Bk:.2f} T")
print(f"disc diameter = {diameter*1e9:.1f} nm")
print(f"disc thickness = {thickness*1e9:.1f} nm")
print(f"temperature = {temperature:.0f} K")
print(f"start angle = {np.degrees(theta_start):.1f} deg")
print(f"end angle = {np.degrees(theta_end):.1f} deg")
print(f"exchange stiffness A = {exchange_stiffness*1e12:.1f} pJ/m")
print(f"heat capacity = {heat_capacity/1e6:.1f} MJ/(m^3 K)")
print("RELAXATION")
print(f"anisotropy constant K = {K/1e3:.1f} kJ/m^3")
print(f"disc volume = {volume*1e27:.1f} nm^3")
print(f"prefactor alpha Ms/gamma = {alpha*Ms/gamma:.4e} J s/m^3")
print(f"relaxation time tau = {tau:.4f} ns")
print(f"time from start to end angle = {duration:.4f} ns")
print(f"turns from start to end angle = {turns:.2f}")
print(f"precession frequency at start = {precession_GHz:.3f} GHz")
print(f"speed |dm/dt| at start = {speed_start*1e-9:.3f} rad/ns")
print(f"polar share of |dm/dt|^2 = {polar_fraction:.3e}")
print(f"power density at start = {power_path[0]*1e-15:.4f} pW/nm^3")
print(f"power density at start, SI = {power_path[0]:.4e} W/m^3")
print(f"total power at start = {power_path[0]*volume*1e12:.2f} pW")
print(f"energy released to end angle = {released*volume/const.e:.4f} eV")
print(f"integrated heat to end angle = {heat_total*volume/const.e:.4f} eV")
print("time (ns), angle (deg), total power (pW)")
for t_row in (0.0, 0.5, 1.0, 1.5, duration):
    a_row = np.degrees(np.interp(t_row, times, angle))
    p_row = np.interp(t_row, times, power_path) * volume * 1e12
    print(f"  {t_row:.3f}  {a_row:.2f}  {p_row:.2f}")
print("DRIVEN TEST (energies in units of K, over 1 ns)")
print(f"work in = {work_in:.6f}, heat out = {heat_out:.6f}")
print(f"change of stored energy = {energy_change:.6f}")
print("NEGLECTED EFFECTS")
print(f"energy barrier K V = {barrier/const.e:.3f} eV")
print(f"barrier / kT = {barrier_kT:.1f}")
print(f"thermal angle, arcsin of rms sine = {thermal_angle:.2f} deg")
print(f"exchange field of half wave = {exchange_field:.3f} T")
print(f"exchange field / Bk = {exchange_field/Bk:.2f}")
print(f"demagnetizing field missing at rim = {rim_deficit:.3f} T")
print(f"temperature rise without cooling = {temperature_rise:.4f} K")
print(f"largest Lagrange-Gilbert mismatch = {largest_mismatch:.1e}")
print("checks complete")
```

Running it gives:

```
INPUTS (rough CoFeB-like free layer)
gyromagnetic ratio gamma = 1.76086e+11 rad/(s T)
saturation magnetization Ms = 1.00 MA/m
damping constant alpha = 0.010
net anisotropy field Bk = 0.50 T
disc diameter = 30.0 nm
disc thickness = 1.2 nm
temperature = 300 K
start angle = 45.0 deg
end angle = 10.0 deg
exchange stiffness A = 15.0 pJ/m
heat capacity = 3.5 MJ/(m^3 K)
RELAXATION
anisotropy constant K = 250.0 kJ/m^3
disc volume = 848.2 nm^3
prefactor alpha Ms/gamma = 5.6790e-08 J s/m^3
relaxation time tau = 1.1359 ns
time from start to end angle = 1.9713 ns
turns from start to end angle = 24.75
precession frequency at start = 9.907 GHz
speed |dm/dt| at start = 44.019 rad/ns
polar share of |dm/dt|^2 = 9.999e-05
power density at start = 0.1100 pW/nm^3
power density at start, SI = 1.1004e+14 W/m^3
total power at start = 93.34 pW
energy released to end angle = 0.6219 eV
integrated heat to end angle = 0.6219 eV
time (ns), angle (deg), total power (pW)
  0.000  45.00  93.34
  0.500  32.78  77.36
  1.000  22.52  46.74
  1.500  14.95  23.19
  1.971  10.00  10.92
DRIVEN TEST (energies in units of K, over 1 ns)
work in = -0.113972, heat out = 0.673169
change of stored energy = -0.787140
NEGLECTED EFFECTS
energy barrier K V = 1.324 eV
barrier / kT = 51.2
thermal angle, arcsin of rms sine = 8.08 deg
exchange field of half wave = 0.329 T
exchange field / Bk = 0.66
demagnetizing field missing at rim = 0.628 T
temperature rise without cooling = 0.0336 K
largest Lagrange-Gilbert mismatch = 4.4e-16
checks complete
```
